# Tripolar rotational invariants and their Cartesian forms

The orientation of a pair of linear molecules is set by three unit vectors: the molecular axes $\mathbf a$ and $\mathbf b$, and the direction $\mathbf r$ from the centre of the first molecule to the centre of the second. In an isotropic fluid a pair property is unchanged when the three vectors are rotated together. We construct an orthogonal basis of functions with this invariance, convert its lowest members into dot and cross products, and use it to expand the pair correlation function of a model of the process gas nitrogen in its liquid state.

## 1. Premises and conventions

All directions are real unit vectors, and all Cartesian frames are right-handed. The ranks $l_1,l_2,l$ are non-negative integers with $|l_1-l_2|\le l\le l_1+l_2$, and their sum is written $L=l_1+l_2+l$. A star denotes complex conjugation.

**Harmonics.** We use $C_{lm}=\sqrt{4\pi/(2l+1)}\,Y_{lm}$, where the spherical harmonics $Y_{lm}$ carry the Condon–Shortley phase. With $\mathbf z$ the unit vector along the polar axis,

$$
C_{lm}^*=(-1)^mC_{l,-m},\qquad C_{lm}(-\mathbf n)=(-1)^lC_{lm}(\mathbf n),\qquad C_{lm}(\mathbf z)=\delta_{m0}. \tag{1}
$$

Angle brackets around a function denote its uniform average over directions. The harmonics are a complete set on the sphere and obey

$$
\langle C_{lm}C_{l'm'}^*\rangle=\frac{\delta_{ll'}\delta_{mm'}}{2l+1}. \tag{2}
$$

Besides $C_{00}=1$ we need ranks 1 and 2. With the Legendre polynomial $P_2(x)=(3x^2-1)/2$, they are

$$
\begin{aligned}
C_{10}&=n_z, & C_{1,\pm1}&=\mp\frac{n_x\pm in_y}{\sqrt2},\\
C_{20}&=P_2(n_z), & C_{2,\pm1}&=\mp\sqrt{\tfrac32}\,n_z(n_x\pm in_y),\qquad C_{2,\pm2}=\sqrt{\tfrac38}\,(n_x\pm in_y)^2.
\end{aligned} \tag{3}
$$

**Rotations.** A proper rotation $Q$ mixes the harmonics of one rank through the unitary Wigner matrix $D^l(Q)$:

$$
C_{lm}(Q^{-1}\mathbf n)=\sum_{m'}C_{lm'}(\mathbf n)\,D^l_{m'm}(Q). \tag{4}
$$

**Coupling.** The 3j symbol is defined from the real Clebsch–Gordan coefficient, again in the Condon–Shortley convention:

$$
\begin{pmatrix}l_1&l_2&l\\m_1&m_2&m\end{pmatrix}=\frac{(-1)^{l_1-l_2-m}}{\sqrt{2l+1}}\,\langle l_1m_1\,l_2m_2|l,-m\rangle. \tag{5}
$$

It vanishes unless $m_1+m_2+m=0$. It is multiplied by $(-1)^L$ when two columns are exchanged, and also when all three lower entries change sign. The orthogonality of the Clebsch–Gordan coefficients gives

$$
\sum_m\begin{pmatrix}l_1&l_2&l\\m&-m&0\end{pmatrix}\begin{pmatrix}l_1&l_2&l'\\m&-m&0\end{pmatrix}=\frac{\delta_{ll'}}{2l+1}. \tag{6}
$$

Finally, the Clebsch–Gordan theorem states that the coupled product

$$
B_{lM}(\mathbf a,\mathbf b)=\sum_{m_1m_2}\langle l_1m_1\,l_2m_2|lM\rangle\,C_{l_1m_1}(\mathbf a)\,C_{l_2m_2}(\mathbf b) \tag{7}
$$

transforms by Eq. (4), like a single harmonic of rank $l$, when $\mathbf a$ and $\mathbf b$ are rotated together.

## 2. Definition and proof of invariance

The tripolar invariant is the product of three harmonics, one for each direction, summed with a 3j symbol as weight:

$$
\Phi^{l_1l_2l}(\mathbf a,\mathbf b,\mathbf r)=\sum_{m_1m_2m}\begin{pmatrix}l_1&l_2&l\\m_1&m_2&m\end{pmatrix}C_{l_1m_1}(\mathbf a)\,C_{l_2m_2}(\mathbf b)\,C_{lm}(\mathbf r). \tag{8}
$$

Insert Eq. (5) and put $M=-m$. The sum over $m_1$ and $m_2$ becomes $B_{lM}$, and Eq. (1) turns $(-1)^MC_{l,-M}$ into $C_{lM}^*$:

$$
\Phi^{l_1l_2l}=\frac{(-1)^{l_1-l_2}}{\sqrt{2l+1}}\sum_M B_{lM}(\mathbf a,\mathbf b)\,C_{lM}^*(\mathbf r). \tag{9}
$$

This is the inner product of two columns of $2l+1$ numbers that transform with the same matrix. When all three directions are rotated by $Q^{-1}$, the sum becomes

$$
\sum_{M'M''}B_{lM'}\,C_{lM''}^*\sum_M D^l_{M'M}\,D^{l*}_{M''M}=\sum_{M'}B_{lM'}\,C_{lM'}^*,
$$

because unitarity makes the inner sum equal to $\delta_{M'M''}$. The sum is back in its original form, so **$\Phi^{l_1l_2l}$ is invariant under every proper rotation of the three vectors together.**

## 3. Reality, parity and exchange

Take the complex conjugate of Eq. (8). By Eq. (1), each harmonic has its index $m$ reversed, and the three phases combine to $(-1)^{m_1+m_2+m}=1$. Renaming the summation indices moves the reversal into the 3j symbol, where it produces $(-1)^L$:

$$
\left(\Phi^{l_1l_2l}\right)^*=(-1)^L\,\Phi^{l_1l_2l}. \tag{10}
$$

Next reverse the vectors. By Eq. (1), reversing $\mathbf a$, $\mathbf b$ or $\mathbf r$ alone multiplies the invariant by $(-1)^{l_1}$, $(-1)^{l_2}$ or $(-1)^l$, respectively. Inversion reverses all three:

$$
\Phi^{l_1l_2l}(-\mathbf a,-\mathbf b,-\mathbf r)=(-1)^L\,\Phi^{l_1l_2l}(\mathbf a,\mathbf b,\mathbf r). \tag{11}
$$

A rotational invariant that keeps its sign under inversion is called a scalar, and one that changes sign a pseudoscalar. Equations (10) and (11) therefore say that **$\Phi^{l_1l_2l}$ is a real scalar for even $L$ and a purely imaginary pseudoscalar for odd $L$.**

A mirror reflection is an inversion combined with a half turn, so it too multiplies the invariant by $(-1)^L$. Three coplanar vectors are unchanged by reflection in their own plane. Hence every invariant with odd $L$ vanishes for coplanar vectors.

Exchanging the two molecules swaps $\mathbf a$ with $\mathbf b$ and reverses $\mathbf r$. The swap exchanges two columns of the 3j symbol and gives $(-1)^L$, while the reversal gives $(-1)^l$. Together,

$$
\Phi^{l_1l_2l}(\mathbf b,\mathbf a,-\mathbf r)=(-1)^{l_1+l_2}\,\Phi^{l_2l_1l}(\mathbf a,\mathbf b,\mathbf r). \tag{12}
$$

## 4. Reduction to the pair frame

An invariant can be evaluated in any rotated frame. Choose the *pair frame*, in which $\mathbf r=\mathbf z$. There $C_{lm}(\mathbf r)=\delta_{m0}$, and the triple sum collapses to a single one:

$$
\Phi^{l_1l_2l}=\sum_m\begin{pmatrix}l_1&l_2&l\\m&-m&0\end{pmatrix}C_{l_1m}(\mathbf a)\,C_{l_2,-m}(\mathbf b). \tag{13}
$$

For equal ranks $l_1=l_2=j$, Racah's formula for the 3j symbol reads

$$
\begin{aligned}
\begin{pmatrix}j&j&l\\m&-m&0\end{pmatrix}={}&\sqrt{\frac{(2j-l)!}{(2j+l+1)!}}\;(l!)^2\,(j+m)!\,(j-m)!\\
&\times\sum_k\frac{(-1)^k}{k!\,(2j-l-k)!\,[(j-m-k)!\,(l-j+m+k)!]^2},
\end{aligned} \tag{14}
$$

where $k$ runs over the integers for which no factorial has a negative argument. For example, $j=l=m=1$ leaves the single term $k=0$ and gives $2/\sqrt{24}=1/\sqrt6$. The values needed below are listed in the table; those for negative $m$ follow on multiplying by $(-1)^L$.

| $j\,j\,l$ | $m=0$ | $m=1$ | $m=2$ |
|---|---|---|---|
| 110 | $-1/\sqrt3$ | $1/\sqrt3$ | – |
| 111 | $0$ | $1/\sqrt6$ | – |
| 112 | $2/\sqrt{30}$ | $1/\sqrt{30}$ | – |
| 220 | $1/\sqrt5$ | $-1/\sqrt5$ | $1/\sqrt5$ |
| 222 | $-2/\sqrt{70}$ | $1/\sqrt{70}$ | $2/\sqrt{70}$ |
| 224 | $2/\sqrt{70}$ | $4/(3\sqrt{70})$ | $1/(3\sqrt{70})$ |

To return from the pair frame to a general frame, we express each result through four quantities that rotations leave unchanged:

$$
p=\mathbf a\cdot\mathbf r,\qquad q=\mathbf b\cdot\mathbf r,\qquad s=\mathbf a\cdot\mathbf b,\qquad t=(\mathbf a\times\mathbf b)\cdot\mathbf r. \tag{15}
$$

In the pair frame $p=a_z$, $q=b_z$, $s-pq=a_xb_x+a_yb_y$ and $t=a_xb_y-a_yb_x$. The transverse components thus combine into one complex number,

$$
w=(a_x-ia_y)(b_x+ib_y)=s-pq+it,\qquad |w|^2=(1-p^2)(1-q^2). \tag{16}
$$

An equation between $\Phi^{l_1l_2l}$ and a function of $p,q,s,t$ has an invariant on each side. Once proved in the pair frame, it holds in every right-handed frame.

## 5. Cartesian forms

### Two axes of rank 1

By Eq. (3), the products $C_{1m}(\mathbf a)\,C_{1,-m}(\mathbf b)$ are $pq$ for $m=0$, $-w^*/2$ for $m=1$ and $-w/2$ for $m=-1$. For even $L$ the last two enter Eq. (13) with equal weights, and their sum is $-\operatorname{Re}w=pq-s$. For odd $L$ they enter with opposite weights, and their difference is $(w-w^*)/2=it$. The first three rows of the table then give

$$
\begin{aligned}
\Phi^{110}&=\frac{-pq+(pq-s)}{\sqrt3}=-\frac{\mathbf a\cdot\mathbf b}{\sqrt3},\\
\Phi^{111}&=\frac{it}{\sqrt6}=\frac{i\,(\mathbf a\times\mathbf b)\cdot\mathbf r}{\sqrt6},\\
\Phi^{112}&=\frac{2pq+(pq-s)}{\sqrt{30}}=\frac{3(\mathbf a\cdot\mathbf r)(\mathbf b\cdot\mathbf r)-\mathbf a\cdot\mathbf b}{\sqrt{30}}.
\end{aligned} \tag{17}
$$

These forms show the properties proved in Section 3. The first and third have even $L$ and are real scalars. The second has $L=3$, is imaginary, changes sign under inversion and vanishes for coplanar vectors.

### Two axes of rank 2

For even $l$ the terms $m$ and $-m$ have equal weights. Let $T_0$ be the product of harmonics with $m=0$, and let $T_1$ and $T_2$ be the sums of the products with $m=\pm1$ and $m=\pm2$. Using Eqs. (3) and (16), together with $\operatorname{Re}(w^2)=2(\operatorname{Re}w)^2-|w|^2$, we obtain

$$
\begin{aligned}
T_0&=P_2(p)P_2(q)=\tfrac14\,(9p^2q^2-3p^2-3q^2+1),\\
T_1&=-\tfrac32\,pq\,(w+w^*)=3p^2q^2-3pqs,\\
T_2&=\tfrac38\,(w^2+w^{*2})=\tfrac34\,(2s^2-4pqs+p^2q^2+p^2+q^2-1).
\end{aligned} \tag{18}
$$

Weight these with the last three rows of the table and collect like powers:

$$
\begin{aligned}
\Phi^{220}&=\frac{T_0-T_1+T_2}{\sqrt5}=\frac{P_2(s)}{\sqrt5},\\
\Phi^{222}&=\frac{-2T_0+T_1+2T_2}{\sqrt{70}}=\frac{3(p^2+q^2+s^2)-9pqs-2}{\sqrt{70}},\\
\Phi^{224}&=\frac{6T_0+4T_1+T_2}{3\sqrt{70}}=\frac{G}{4\sqrt{70}},
\end{aligned} \tag{19}
$$

where

$$
G=1-5p^2-5q^2+2s^2-20pqs+35p^2q^2. \tag{20}
$$

If one axis has rank 0, Eq. (13) has a single term, and the Clebsch–Gordan coefficient in Eq. (5) equals 1. This gives $\Phi^{000}=1$, $\Phi^{202}=P_2(p)/\sqrt5$ and $\Phi^{022}=P_2(q)/\sqrt5$.

## 6. Expansion of a pair correlation function

**Orthogonality.** From here on, angle brackets denote the average over both $\mathbf a$ and $\mathbf b$ at fixed $\mathbf r$. Multiply one invariant by the conjugate of another, both in the form of Eq. (13). By Eq. (2), the average vanishes unless they share $l_1$ and $l_2$, and it pairs terms of equal $m$ with the factor $1/[(2l_1+1)(2l_2+1)]$. The remaining sum over $m$ is Eq. (6), so

$$
\left\langle\Phi^{l_1l_2l}\,\Phi^{l_1'l_2'l'*}\right\rangle=\frac{\delta_{l_1l_1'}\delta_{l_2l_2'}\delta_{ll'}}{N_{l_1l_2l}},\qquad N_{l_1l_2l}=(2l_1+1)(2l_2+1)(2l+1). \tag{21}
$$

**Completeness.** The pair correlation function $g$ is the density of pairs with separation $\mathbf R=R\,\mathbf r$ and axes $\mathbf a,\mathbf b$, divided by that density in an uncorrelated fluid. We take the fluid to be homogeneous and isotropic, and $g$ to be square-integrable over the two axes at each $R$.

In the pair frame, $g$ can be expanded in the products $C_{l_1m_1}(\mathbf a)\,C_{l_2m_2}(\mathbf b)$. A rotation by an angle $\chi$ about $\mathbf z$ multiplies each product by $e^{i(m_1+m_2)\chi}$ and leaves $g$ unchanged, so terms with $m_2\ne-m_1$ are absent. The surviving products are those of Eq. (13).

For fixed $l_1$ and $l_2$, the indices $m$ and $l$ each take $2\min(l_1,l_2)+1$ values. The 3j symbols in Eq. (13) thus form a square matrix, which is invertible by Eq. (6). Every surviving product is therefore a combination of invariants. With the coefficients projected out by Eq. (21), the expansion, convergent in the mean square, is

$$
g=\sum_{l_1l_2l}g^{l_1l_2l}(R)\,\Phi^{l_1l_2l},\qquad g^{l_1l_2l}=N_{l_1l_2l}\left\langle g\,\Phi^{l_1l_2l*}\right\rangle. \tag{22}
$$

The coefficient $g^{000}=\langle g\rangle$ is the radial distribution function of the molecular centres. Where it is nonzero, define the relative coefficients $h^{l_1l_2l}=g^{l_1l_2l}/g^{000}$. Squaring Eq. (22) and averaging gives the orientational variance as a sum of non-negative contributions:

$$
V=\left\langle\left(\frac{g}{g^{000}}\right)^2\right\rangle-1=\sum_{l_1l_2l\ne000}\frac{|h^{l_1l_2l}|^2}{N_{l_1l_2l}}. \tag{23}
$$

**Selection rules.** We model N$_2$ as a rigid linear molecule with two identical ends, in a fluid that is also symmetric under inversion. Three consequences follow from Section 3.

- Reversing either axis leaves $g$ unchanged, so $l_1$ and $l_2$ are even. The three invariants of Eq. (17) have zero coefficients.
- Inversion leaves $g$ unchanged, so $L$ is even. Then $l$ is even too, and the invariants and their coefficients are real.
- Exchanging the molecules leaves $g$ unchanged, so Eq. (12) gives $g^{l_1l_2l}=g^{l_2l_1l}$.

For $l_1,l_2\le2$, the allowed terms are 000, 202, 022, 220, 222 and 224.

## 7. Numerical illustration: a model of liquid nitrogen

### The pair energy

Give each model molecule charges $e_i$ at positions $z_i$ along its axis, with zero total charge, zero dipole moment and quadrupole moment $\Theta=\sum_ie_iz_i^2$. Take the point limit, in which the $z_i$ shrink to zero at fixed $\Theta$. In SI units, the Coulomb energy of the pair is the sum of the terms $e_ie_j/(4\pi\varepsilon_0|\mathbf R+z_j\mathbf b-z_i\mathbf a|)$.

Expand this sum in powers of $z_i$ and $z_j$. Orders 0 and 1 in either variable sum to zero, and orders above 2 vanish in the point limit. The second order supplies a factor $\Theta/2$ for each molecule:

$$
u=\frac{\Theta^2}{16\pi\varepsilon_0}\,(\mathbf a\cdot\nabla)^2(\mathbf b\cdot\nabla)^2\frac1R,
$$

where $\nabla$ acts on $\mathbf R$. The first two derivatives give $(\mathbf b\cdot\nabla)^2R^{-1}=3(\mathbf b\cdot\mathbf R)^2R^{-5}-R^{-3}$. For the other two, use $\mathbf a\cdot\nabla R=p$, $\mathbf a\cdot\nabla(\mathbf b\cdot\mathbf R)=s$ and $(\mathbf a\cdot\nabla)^2R^{-\nu}=\nu[(\nu+2)p^2-1]R^{-\nu-2}$. The product rule yields

$$
R^5(\mathbf a\cdot\nabla)^2(\mathbf b\cdot\nabla)^2\frac1R=6s^2-60pqs+3q^2(35p^2-5)-(15p^2-3)=3G.
$$

The pair energy is therefore proportional to a single invariant:

$$
u=\frac{3\Theta^2}{16\pi\varepsilon_0R^5}\,G=\frac{3\sqrt{70}\,\Theta^2}{4\pi\varepsilon_0R^5}\,\Phi^{224}. \tag{24}
$$

### The pair correlation

The last premise of the model is that $g$ equals the Boltzmann factor $e^{-u/k_BT}$ times a function of $R$ alone, which represents all other interactions and the surrounding liquid. That function cancels on division by $g^{000}$:

$$
\frac{g}{g^{000}}=\frac{e^{-KG}}{Z(K)},\qquad Z(K)=\left\langle e^{-KG}\right\rangle,\qquad K=\frac{3\Theta^2}{16\pi\varepsilon_0R^5k_BT}. \tag{25}
$$

Let $\varphi$ be the angle between the projections of the two axes on the plane normal to $\mathbf r$. Then $s=pq+\sqrt{(1-p^2)(1-q^2)}\cos\varphi$, and for any function $f$ of $p$, $q$ and $s$,

$$
\langle f\rangle=\frac1{4\pi}\int_{-1}^1dp\int_{-1}^1dq\int_0^\pi f\,d\varphi. \tag{26}
$$

Equations (22) and (23) become

$$
h^{l_1l_2l}=\frac{N_{l_1l_2l}}{Z(K)}\left\langle e^{-KG}\,\Phi^{l_1l_2l}\right\rangle,\qquad V=\frac{\left\langle\left(e^{-KG}\right)^2\right\rangle}{Z(K)^2}-1. \tag{27}
$$

### Numbers

Take a temperature of 77 K, an assumed neighbour separation of 0.4 nm and an assumed quadrupole moment of magnitude 5 × 10⁻⁴⁰ C m². The sign of $\Theta$ drops out of Eq. (24). All the values that follow belong to this model.

The thermal energy is 6.64 meV and the coupling $K$ is 0.155. Numerical quadrature of Eq. (26) gives 1.059 for $Z(K)$ and 0.107 for the variance $V$. Equations (20), (24) and (25) then give the following values for four arrangements.

| Arrangement | $(p,q,s)$ | $G$ | $u$ (meV) | $g/g^{000}$ |
|---|---|---|---|---|
| T-shaped | $(1,0,0)$ | $-4$ | −4.11 | 1.75 |
| Crossed | $(0,0,0)$ | $1$ | 1.03 | 0.809 |
| Side by side | $(0,0,1)$ | $3$ | 3.08 | 0.594 |
| End to end | $(1,1,1)$ | $8$ | 8.22 | 0.274 |

The T-shaped arrangement has the largest correlation of the four. It exceeds the end-to-end value by the factor $e^{12K}$, which is 6.41.

Inserting the Cartesian forms of Section 5 into Eq. (27) gives the expansion coefficients, and Eq. (23) gives the share of each in the variance.

| $l_1l_2l$ | $h^{l_1l_2l}$ | Share of $V$ (%) |
|---|---|---|
| 202 and 022 | 0.112 each | 0.94 together |
| 220 | 0.0468 | 0.082 |
| 222 | 0.126 | 0.12 |
| 224 | −4.81 | 96.3 |

These terms carry 97.4 % of the variance; the remainder belongs to terms with $l_1$ or $l_2$ of at least 4. The 224 term alone carries more than nine tenths. It is also the one anisotropic term present at first order in $K$: Eq. (21) gives $\langle G\rangle=0$, so Eq. (25) expands as $1-4\sqrt{70}\,K\,\Phi^{224}+O(K^2)$. The first-order coefficient $-4\sqrt{70}\,K$ is −5.18, compared with −4.81 from the full integral.

Because $u$ is proportional to $\Phi^{224}$, orthogonality removes every other coefficient from the mean pair energy at this separation:

$$
\bar u=\frac{\langle g\,u\rangle}{g^{000}}=4\sqrt{70}\,K\,k_BT\,\frac{h^{224}}{N_{224}}. \tag{28}
$$

The energy averages to zero over uncorrelated axes, whereas the orientational correlation of the model liquid gives it the negative mean value −0.735 meV.